# Lattice Trapping of a Film Crack by Tracking Metastable Equilibria: test program

```python
"""Lattice trapping of a crack in a thermally strained film.

Result under test: a crack in a square lattice is pinned for
    eps_G*(R/m)**(-1/2) < eps < eps_G*(R/m)**(1/2),   1 <= m < R,
eps   misfit strain; eps_G its Griffith value (equal energy before/after advance)
m     final opening / peak-force opening of a crack bond (m -> 1: snapping)
R     opening of the last broken bond / opening of the first intact bond
g     stiffness along the crack / stiffness across it
eta   substrate spring / stiffness across the crack
Lattice tests use spacing = 1, bond stiffness = 1, work of separation = 1/2.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu

WORK = 0.5


def trapping_ratio(g, eta):
    low = 2*g + eta + np.sqrt(eta*(4*g + eta))
    a4 = 2*g + eta + 4
    return np.sqrt((a4 + np.sqrt(a4*a4 - 4*g*g))/low)


def griffith_strain(eta):
    return (eta/(4 + eta))**0.25


class Film:
    """Upper half of the film; the lower half is its mirror image."""

    def __init__(self, g, eta, nx=140, ny=80):
        self.nx, self.ny = nx, ny
        dx = np.full(nx, 2.0)
        dx[[0, -1]] = 1.0
        along = diags([-np.ones(nx-1), dx, -np.ones(nx-1)], [-1, 0, 1])
        dy = np.full(ny, 2.0)
        dy[0] = 1.0
        across = diags([-np.ones(ny-1), dy, -np.ones(ny-1)], [-1, 0, 1])
        self.F = (kron(identity(ny), g*along) + kron(across, identity(nx))
                  + eta*identity(nx*ny)).tocsc()
        self.lu = splu(self.F)
        rhs = np.zeros((nx*ny, nx))
        rhs[:nx] = np.eye(nx)
        Q = 2*self.lu.solve(rhs)[:nx]
        self.Q = 0.5*(Q + Q.T)
        self.load = 1 + self.Q.sum(axis=1)

    def displacement(self, eps, force):
        rhs = np.zeros(self.nx*self.ny)
        rhs[:self.nx] = eps - force
        return self.lu.solve(rhs)

    def energy(self, eps, opening, m):
        v = self.displacement(eps, bond_force(opening, m))
        flank = 0.5*v @ (self.F @ v) - eps*v[:self.nx].sum()
        return (2*flank + eps**2*self.nx*self.ny
                + bond_energy(opening, m).sum())


def bond_force(x, m):
    soft = (np.sqrt(m) - x)/(m - 1)
    return np.where(x < m**-0.5, x, np.where(x < m**0.5, soft, 0.0))


def bond_energy(x, m):
    soft = WORK - 0.5*(np.sqrt(m) - x)**2/(m - 1)
    return np.where(x < m**-0.5, 0.5*x*x, np.where(x < m**0.5, soft, WORK))


def slopes(regime, m):
    return np.array([1.0, -1/(m - 1), 0.0])[regime]


def segment(film, regime, m):
    """Openings are fixed + eps*rate; regimes: 0 intact, 1 softening, 2 broken."""
    offset = np.array([0.0, np.sqrt(m)/(m - 1), 0.0])[regime]
    matrix = np.eye(film.nx) + film.Q*slopes(regime, m)
    rhs = np.column_stack([-film.Q @ offset, film.load])
    return np.linalg.solve(matrix, rhs).T


def track(film, m, notch=60, advance=20):
    """Follow equilibria from zero load through all folds."""
    peak, end = m**-0.5, m**0.5
    exits = {0: [(peak, 1)], 1: [(peak, 0), (end, 2)], 2: [(end, 1)]}
    regime = np.zeros(film.nx, dtype=int)
    regime[:notch] = 2
    eps, direction, last, events = 0.0, 1.0, None, []
    while regime[notch + advance - 1] != 2:
        assert len(events) < 1000, "path does not advance"
        fixed, rate = segment(film, regime, m)
        if last is not None:
            direction = np.sign(rate[last[0]])*last[2]
        best = None
        for bond in range(notch, film.nx):
            for level, new in exits[regime[bond]]:
                if last is not None and (bond, level) == last[:2]:
                    continue
                step = ((level - fixed[bond])/rate[bond] - eps)*direction
                if step > 0 and (best is None or step < best[0]):
                    best = (step, bond, level, new)
        assert best is not None, "no further event"
        step, bond, level, new = best
        eps += direction*step
        last = (bond, level, 1 if new > regime[bond] else -1)
        regime[bond] = new
        events.append((eps, bond, new))
    return events


def limits(events, notch=60, advance=20):
    """Extreme loads over the last two advances, and their repeat error."""
    done = {b: i for i, (_, b, new) in enumerate(events) if new == 2}
    tail = notch + advance - 1
    loads = [e[0] for e in events[done[tail-2]:]]
    repeat = abs(events[done[tail]][0]/events[done[tail-1]][0] - 1)
    return min(loads), max(loads), repeat


def crack_state(film, broken, softening=False):
    regime = np.zeros(film.nx, dtype=int)
    regime[:broken] = 2
    if softening:
        regime[broken] = 1
    return regime


# Closed form of the trapping ratio against the average over wave numbers
g_film, eta_test = 35/120, 0.01
q = 2*np.pi*np.arange(8192)/8192
omega = 2*g_film*(1 - np.cos(q)) + eta_test
decay = 1 + omega/2 - np.sqrt(omega + omega**2/4)
line_stiffness = (1/decay - 1)/2
R_quadrature = np.exp(np.mean(np.log(1 + 1/line_stiffness)))
R_test = trapping_ratio(g_film, eta_test)
assert abs(R_quadrature/R_test - 1) < 1e-9

# Tracked limits on two lattices; the tolerance covers finite lattice size
film = Film(g_film, eta_test)
other = Film(1.0, 0.05)
rows = []
for lattice, g, eta, m in [(film, g_film, eta_test, 1.001),
                           (film, g_film, eta_test, 2.0),
                           (other, 1.0, 0.05, 1.5)]:
    lo, hi, repeat = limits(track(lattice, m))
    predicted = trapping_ratio(g, eta)/m
    e_g = griffith_strain(eta)
    assert repeat < 1e-5
    assert abs(hi/lo/predicted - 1) < 1e-5
    assert abs(np.sqrt(hi*lo)/e_g - 1) < 1e-5
    assert lo < e_g < hi
    rows.append((g, eta, m, lo/e_g, hi/e_g, predicted))

# Softer bonds, outside the range of the closed form
m_soft = 5.0
assert m_soft > R_test
soft_lo, soft_hi, repeat = limits(track(film, m_soft))
eG = griffith_strain(eta_test)
assert repeat < 1e-4
assert soft_lo <= eG*(1 + 1e-4) and soft_hi >= eG*(1 - 1e-4)

# Griffith energy equality, opening ratio, monotone openings
m, N = 2.0, 68
trap = np.sqrt(R_test/m)


def openings(regime, eps):
    fixed, rate = segment(film, regime, m)
    return fixed + eps*rate


before = openings(crack_state(film, N), eG)
after = openings(crack_state(film, N + 1), eG)
energy_gap = film.energy(eG, after, m) - film.energy(eG, before, m)
assert abs(energy_gap)/WORK < 1e-4
assert abs(before[N-1]/before[N]/R_test - 1) < 1e-5
assert abs(after[N]/before[N]/R_test - 1) < 1e-5
assert np.all(np.diff(before[20:-20]) < 0)

# Barrier from total energies; stability from the Hessian
barriers = []
for factor in (1.0, 1.1):
    eps = factor*eG
    well = openings(crack_state(film, N), eps)
    saddle = openings(crack_state(film, N, True), eps)
    assert m**-0.5 < saddle[N] < m**0.5
    measured = (film.energy(eps, saddle, m) - film.energy(eps, well, m))/WORK
    formula = R_test/(R_test - m)*(1 - factor/trap)**2
    assert abs(measured - formula) < 1e-5
    barriers.append((factor, measured, formula))
S = np.linalg.inv(film.Q)
S = 0.5*(S + S.T)
eig_well = np.linalg.eigvalsh(S + np.diag(slopes(crack_state(film, N), m)))
eig_saddle = np.linalg.eigvalsh(
    S + np.diag(slopes(crack_state(film, N, True), m)))
assert eig_well[0] > 0 and np.sum(eig_saddle < 0) == 1

# Overdamped motion just inside and outside both limits
moves = []
for factor in (0.98/trap, 1.02/trap, 0.98*trap, 1.02*trap):
    x = before.copy()
    free = factor*eG*film.load
    for _ in range(6000):
        x -= 0.4*(S @ (x - free) + bond_force(x, m))
    moves.append(int(np.sum(x > np.sqrt(m))) - N)
assert moves[0] <= -3 and moves[1] == 0 and moves[2] == 0 and moves[3] >= 3

# Off-line bonds across the crack direction at the advance limit
edge = openings(crack_state(film, N), eG*trap*(1 - 1e-9))
v = film.displacement(eG*trap, bond_force(edge, m)).reshape(film.ny, film.nx)
offline = np.max(v[1:] - v[:-1] + eG*trap)/m**-0.5
assert offline < 1

# Worked example: rough values in the regime of GaAs on Si
E, shear, d, pitch = 120e9, 35e9, 0.20e-9, 0.57e-9
Gamma, thick, relief_factor = 1.5, 3e-6, 2.0
d_alpha, cooling = 3e-6, 600.0
relief = relief_factor*thick
eta = (d/relief)**2
g = shear/E
R = trapping_ratio(g, eta)
R_inf = (1 + np.sqrt(1 + g))/np.sqrt(g)
assert abs(R/R_inf - 1) < 1e-3
delta_c = np.sqrt(2*Gamma*d/E)
e_g = delta_c/d*griffith_strain(eta)
assert abs(e_g/np.sqrt(Gamma/(E*relief)) - 1) < 1e-6
e_lo, e_hi = e_g*np.sqrt(m/R), e_g*np.sqrt(R/m)
e_th = d_alpha*cooling
h_g = Gamma/(relief_factor*E*e_th**2)
bond_work = Gamma*d*pitch/const.e


def barrier_eV(strain):
    return bond_work*R/(R - m)*(1 - strain/e_hi)**2


kT = const.k*300/const.e
attempt, wait = 1e13, 3600.0
peak_opening = delta_c/np.sqrt(m)

print("LATTICE TESTS (strain in units of Griffith strain)")
for gg, ee, mm, lo, hi, ratio in rows:
    print(f"g={gg:.4f} eta={ee:.2f} m={mm:.3f}: tracked {lo:.5f} to {hi:.5f},"
          f" R/m={ratio:.5f}")
print(f"R, closed form / wave-number average: {R_test:.6f} / {R_quadrature:.6f}")
print(f"m={m_soft:.0f} (beyond R), tracked: {soft_lo/eG:.6f} to {soft_hi/eG:.6f}")
print(f"energy change on advance at Griffith load / w: {energy_gap/WORK:.1e}")
for factor, measured, formula in barriers:
    print(f"barrier/w at {factor:.1f} eps_G: energies {measured:.6f},"
          f" formula {formula:.6f}")
print(f"lowest Hessian eigenvalue, well / saddle: {eig_well[0]:.4f} /"
      f" {eig_saddle[0]:.4f}")
print("bonds gained at 0.98, 1.02 eps_minus; 0.98, 1.02 eps_plus:", moves)
print(f"largest off-line stretch / peak-force opening: {offline:.3f}")
print("EXAMPLE INPUTS (rough, GaAs-on-Si regime)")
print(f"film modulus, shear modulus: {E/1e9:.0f}, {shear/1e9:.0f} GPa")
print(f"lattice spacing, bond pitch through film: {d*1e9:.2f}, {pitch*1e9:.2f} nm")
print(f"work of separation: {Gamma:.2f} J/m2")
print(f"film thickness, relief length: {thick*1e6:.1f}, {relief*1e6:.1f} um")
print(f"expansion mismatch: {d_alpha*1e6:.1f} ppm/K; cooling: {cooling:.0f} K")
print(f"softening ratio m (illustrative, not a GaAs value): {m:.1f}")
print("EXAMPLE RESULTS")
print(f"g: {g:.4f}; eta: {eta:.3e}; R: {R:.4f}; R for eta=0: {R_inf:.4f}")
print(f"delta_c, delta_p, delta_f: {delta_c*1e9:.4f}, {peak_opening*1e9:.4f},"
      f" {peak_opening*m*1e9:.4f} nm")
print(f"thermal strain: {e_th*100:.3f} %; stress {E*e_th/1e6:.0f} MPa")
for name, strain in (("healing limit", e_lo), ("Griffith", e_g),
                     ("advance limit", e_hi)):
    print(f"{name}: strain {strain*100:.4f} %, stress {E*strain/1e6:.1f} MPa,"
          f" cooling {strain/d_alpha:.0f} K")
print(f"snapping bonds (m=1): strain {e_g/np.sqrt(R)*100:.4f} to"
      f" {e_g*np.sqrt(R)*100:.4f} %")
print(f"thickness at full thermal strain, healing / Griffith / advance:"
      f" {h_g*m/R*1e6:.2f} / {h_g*1e6:.2f} / {h_g*R/m*1e6:.2f} um")
print("NEGLECTED EFFECTS")
print(f"peak bond stress, m=2: {E*peak_opening/d/1e9:.1f} GPa;"
      f" at m=R: {E*delta_c/d/np.sqrt(R)/1e9:.1f} GPa")
print(f"R for shear modulus -30 % / +30 %: {trapping_ratio(0.7*g, eta):.3f} /"
      f" {trapping_ratio(1.3*g, eta):.3f}")
print(f"thermal strain for mismatch -15 % / +15 %: {85*e_th:.3f} /"
      f" {115*e_th:.3f} %")
print(f"peak bond strain: {peak_opening/d:.3f}; flank shear at advance limit:"
      f" {(R-1)*peak_opening/(2*d):.3f}")
print(f"work per bond: {bond_work:.3f} eV; bonds through film: {thick/pitch:.0f}")
print(f"barrier per bond at Griffith / thermal strain: {barrier_eV(e_g):.4f} /"
      f" {barrier_eV(e_th):.4f} eV")
print(f"front in unison, barrier at thermal strain:"
      f" {barrier_eV(e_th)*thick/pitch:.0f} eV")
print(f"kT at 300 K: {kT:.4f} eV; barrier crossed in 1 h at 1e13/s:"
      f" {kT*np.log(attempt*wait):.3f} eV")
print(f"rough tunnelling crossover for 1e13/s:"
      f" {const.h*attempt/(2*np.pi*const.k):.0f} K")
print("PASS")
```

Output:

```
LATTICE TESTS (strain in units of Griffith strain)
g=0.2917 eta=0.01 m=1.001: tracked 0.52653 to 1.89923, R/m=3.60707
g=0.2917 eta=0.01 m=2.000: tracked 0.74425 to 1.34363, R/m=1.80534
g=1.0000 eta=0.05 m=1.500: tracked 0.83163 to 1.20246, R/m=1.44591
R, closed form / wave-number average: 3.610681 / 3.610681
m=5 (beyond R), tracked: 0.987118 to 1.013050
energy change on advance at Griffith load / w: 2.1e-07
barrier/w at 1.0 eps_G: energies 0.146623, formula 0.146623
barrier/w at 1.1 eps_G: energies 0.073702, formula 0.073702
lowest Hessian eigenvalue, well / saddle: 0.0530 / -0.5337
bonds gained at 0.98, 1.02 eps_minus; 0.98, 1.02 eps_plus: [-68, 0, 0, 72]
largest off-line stretch / peak-force opening: 0.678
EXAMPLE INPUTS (rough, GaAs-on-Si regime)
film modulus, shear modulus: 120, 35 GPa
lattice spacing, bond pitch through film: 0.20, 0.57 nm
work of separation: 1.50 J/m2
film thickness, relief length: 3.0, 6.0 um
expansion mismatch: 3.0 ppm/K; cooling: 600 K
softening ratio m (illustrative, not a GaAs value): 2.0
EXAMPLE RESULTS
g: 0.2917; eta: 1.111e-09; R: 3.9559; R for eta=0: 3.9561
delta_c, delta_p, delta_f: 0.0707, 0.0500, 0.1000 nm
thermal strain: 0.180 %; stress 216 MPa
healing limit: strain 0.1026 %, stress 123.2 MPa, cooling 342 K
Griffith: strain 0.1443 %, stress 173.2 MPa, cooling 481 K
advance limit: strain 0.2030 %, stress 243.6 MPa, cooling 677 K
snapping bonds (m=1): strain 0.0726 to 0.2871 %
thickness at full thermal strain, healing / Griffith / advance: 0.98 / 1.93 / 3.82 um
NEGLECTED EFFECTS
peak bond stress, m=2: 30.0 GPa; at m=R: 21.3 GPa
R for shear modulus -30 % / +30 %: 4.642 / 3.531
thermal strain for mismatch -15 % / +15 %: 0.153 / 0.207 %
peak bond strain: 0.250; flank shear at advance limit: 0.369
work per bond: 1.067 eV; bonds through film: 5263
barrier per bond at Griffith / thermal strain: 0.1802 / 0.0277 eV
front in unison, barrier at thermal strain: 146 eV
kT at 300 K: 0.0259 eV; barrier crossed in 1 h at 1e13/s: 0.986 eV
rough tunnelling crossover for 1e13/s: 76 K
PASS
```
